# Why a polarisable rod gains upright but usually adsorbs flat: a numerical check

```python
"""
Result under test: far from a surface, a rod with axial response larger than
its transverse response has nonretarded attraction
    U = -[J_par*(1+cos(t)^2) + J_perp*(3-cos(t)^2)]/(8*z^3),
so upright wins at equal centre height z. At equal contact distance of the
lowest site, a rod of identical sites and ordinary length instead binds more
strongly when flat.
t: tilt from surface normal; J: integral of polarisability times surface
reflection over imaginary frequency, divided by 2*pi.
Lengths are nm, energies eV, polarisabilities nm^3 (Gaussian volumes).
The rod is a chain of isotropic oscillators coupled by dipole fields.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar

SITES = 3
SPACING = 0.20
SITE_POL = 0.0015
SITE_ENERGY = 12.0
SURFACE_ENERGY = 12.0
REFLECTION = 0.85
CONTACT = 0.30
WALL_STRENGTH = 250.0
WALL_DECAY = 0.03
TEMPERATURE = 300.0
SITE_CHARGE = 0.10
WIDTH = 0.40
FLAT = np.pi / 2
LENGTH = (SITES - 1) * SPACING


def dipole_tensor(vector):
    distance = np.linalg.norm(vector)
    return (3 * np.outer(vector, vector) / distance**5
            - np.eye(3) / distance**3)


def image_tensor(observer, source):
    mirrored = source * np.array([1.0, 1.0, -1.0])
    return dipole_tensor(observer - mirrored) @ np.diag([-1.0, -1.0, 1.0])


def rod(centre, tilt, count=SITES):
    offsets = (np.arange(count) - (count - 1) / 2) * SPACING
    return np.column_stack((offsets * np.sin(tilt), np.zeros(count),
                            centre + offsets * np.cos(tilt)))


def tensors(positions, coupled=True):
    count = len(positions)
    direct = np.zeros((3 * count, 3 * count))
    image = np.zeros_like(direct)
    for i in range(count):
        for j in range(count):
            block = np.s_[3*i:3*i+3, 3*j:3*j+3]
            image[block] = image_tensor(positions[i], positions[j])
            if i != j and coupled:
                direct[block] = dipole_tensor(positions[i] - positions[j])
    return direct, image


def zero_point(matrix):
    squares = np.linalg.eigvalsh(matrix)
    assert squares.min() > 0, "unstable oscillator system"
    return 0.5 * np.sqrt(squares).sum()


def binding(positions, reflection=REFLECTION, coupled=True):
    """Full zero-point energy change caused by the surface."""
    direct, image = tensors(positions, coupled)
    size = len(direct)
    molecule = SITE_ENERGY**2 * (np.eye(size) - SITE_POL * direct)
    values, vectors = np.linalg.eigh((image + image.T) / 2)
    assert values.min() > -1e-10 * values.max()
    root = (vectors * np.sqrt(np.clip(values, 0, None))) @ vectors.T
    link = (-SITE_ENERGY * SURFACE_ENERGY
            * np.sqrt(SITE_POL * reflection) * root)
    surface = SURFACE_ENERGY**2 * np.eye(size)
    total = np.block([[molecule, link], [link.T, surface]])
    return zero_point(total) - zero_point(molecule) - zero_point(surface)


nodes, node_weights = np.polynomial.legendre.leggauss(80)
unit_nodes, unit_weights = (nodes + 1) / 2, node_weights / 2
frequencies = SITE_ENERGY * unit_nodes / (1 - unit_nodes)
frequency_weights = SITE_ENERGY * unit_weights / (1 - unit_nodes)**2
surface_shape = 1 / (1 + (frequencies / SURFACE_ENERGY)**2)


def response(direct, frequency):
    inverse = (1 + (frequency / SITE_ENERGY)**2) / SITE_POL
    return np.linalg.inv(inverse * np.eye(len(direct)) - direct)


def first_order(positions, reflection=REFLECTION):
    direct, image = tensors(positions)
    traces = np.array([np.trace(response(direct, f) @ image)
                       for f in frequencies])
    return -reflection * np.sum(
        frequency_weights * surface_shape * traces) / (2 * np.pi)


def molecular_response(frequency):
    direct, _ = tensors(rod(1.0, 0.0))
    matrix = response(direct, frequency)
    return matrix[2::3, 2::3].sum(), matrix[0::3, 0::3].sum()


# The conductor image must cancel the tangential field at the surface.
source = np.array([0.1, -0.2, 0.7])
for point in (np.array([0.4, 0.3, 0.0]), np.array([-0.6, 0.2, 0.0])):
    field = dipole_tensor(point - source) + image_tensor(point, source)
    assert np.max(np.abs(field[:2])) < 1e-12

# A half-space sum of pair couplings must reproduce the image weights.
half_space = np.zeros(3)
for cosine, wc in zip(unit_nodes, unit_weights):
    sine = np.sqrt(1 - cosine**2)
    for t, wt in zip(unit_nodes, unit_weights):
        radius = 1 / (cosine * t)
        tensor = dipole_tensor(radius * np.array([sine, 0, -cosine]))
        square = np.diag(tensor @ tensor)
        lateral = (square[0] + square[1]) / 2
        volume = 2 * np.pi * radius**2 / (cosine * t**2) * wc * wt
        half_space += volume * np.array([lateral, lateral, square[2]])
site_above = np.array([0.0, 0.0, 1.0])
image_weights = 2 * np.pi * np.diag(image_tensor(site_above, site_above))
assert np.allclose(half_space, image_weights, rtol=1e-9)

# Frequency integration and diagonalisation must agree for weak reflection.
for tilt in (0.0, 0.6, FLAT):
    positions = rod(CONTACT + LENGTH / 2 * np.cos(tilt), tilt)
    weak = 1e-3
    assert np.isclose(binding(positions, weak),
                      first_order(positions, weak), rtol=2e-4)

# Test the distant tilt law and the anisotropy created by site coupling.
spectrum = np.array([molecular_response(f) for f in frequencies])
assert np.all(spectrum[:, 0] > spectrum[:, 1])
j_par, j_perp = REFLECTION / (2 * np.pi) * np.sum(
    (frequency_weights * surface_shape)[:, None] * spectrum, axis=0)
far_height = 20.0
for tilt in (0.0, 0.6, 1.1, FLAT):
    c2 = np.cos(tilt)**2
    law = -(j_par * (1 + c2) + j_perp * (3 - c2)) / (8 * far_height**3)
    assert np.isclose(binding(rod(far_height, tilt)), law, rtol=2e-3)
gain = 2 * (j_par + j_perp) / (j_par + 3 * j_perp)
uncoupled_far = (binding(rod(far_height, 0), coupled=False)
                 / binding(rod(far_height, FLAT), coupled=False))
assert abs(uncoupled_far - 1) < 2e-3

# Compare equal centre heights, then equal contact distances.
for height in np.linspace(CONTACT + LENGTH / 2, 3.0, 12):
    assert binding(rod(height, 0)) < binding(rod(height, FLAT))
upright_height = CONTACT + LENGTH / 2
upright = binding(rod(upright_height, 0))
flat_high = binding(rod(upright_height, FLAT))
flat = binding(rod(CONTACT, FLAT))
assert flat < upright
uncoupled_contact = (binding(rod(upright_height, 0), coupled=False)
                     / binding(rod(CONTACT, FLAT), coupled=False))
assert uncoupled_contact < 1


def contact_ratio(distance, count=SITES):
    half = (count - 1) * SPACING / 2
    return (binding(rod(distance + half, 0, count))
            / binding(rod(distance, FLAT, count)))


crossover = brentq(lambda d: contact_ratio(d) - 1, CONTACT, far_height)
point_crossover = LENGTH / (2 * (gain**(1 / 3) - 1))
assert np.isclose(crossover, point_crossover, rtol=0.25)
chain_ratios = [contact_ratio(CONTACT, n) for n in (2, 4, 8)]
assert chain_ratios[0] > chain_ratios[1] > chain_ratios[2]


def uniform_threshold(factor):
    return (factor / 2 - 2 + np.sqrt(factor**2 / 4 + 2 * factor)) / 2


for factor in (gain, 2.0):
    root = brentq(lambda u: factor * quad(
        lambda x: (1 + u * x)**-3, 0, 1)[0] - 1, 1e-5, 5)
    assert np.isclose(root, uniform_threshold(factor), rtol=1e-8)


# Relax the lowest-site height at every tilt with a repulsive wall.
def relaxed(tilt):
    def energy(lowest):
        positions = rod(lowest + LENGTH / 2 * np.cos(tilt), tilt)
        wall = WALL_STRENGTH * np.exp(-positions[:, 2] / WALL_DECAY).sum()
        return binding(positions) + wall
    result = minimize_scalar(energy, bounds=(0.22, 0.45), method="bounded",
                             options={"xatol": 1e-7})
    assert result.success and 0.221 < result.x < 0.449
    return result.x, result.fun


tilts = np.linspace(0, FLAT, 37)
profile = np.array([relaxed(t) for t in tilts])
assert np.argmin(profile[:, 1]) == len(tilts) - 1
preference = profile[0, 1] - profile[-1, 1]

# Size effects outside the main model.
thermal = constants.k * TEMPERATURE / constants.e
boltzmann = np.sin(tilts) * np.exp(
    -(profile[:, 1] - profile[:, 1].min()) / thermal)
mean_cos2 = (trapezoid(boltzmann * np.cos(tilts)**2, tilts)
             / trapezoid(boltzmann, tilts))
hbar_c = constants.hbar * constants.c / constants.e * 1e9
coulomb = constants.e / (4 * np.pi * constants.epsilon_0) * 1e9
charges = SITE_CHARGE * np.array([1.0, -2.0, 1.0])


def quadrupole_energy(positions):
    total = 0.0
    for qi, ri in zip(charges, positions):
        for qj, rj in zip(charges, positions):
            total += qi * qj / np.linalg.norm(ri - rj * [1, 1, -1])
    return -0.5 * REFLECTION * coulomb * total


def free_energy(positions):
    direct, _ = tensors(positions)
    return zero_point(SITE_ENERGY**2
                      * (np.eye(len(direct)) - SITE_POL * direct))


single = rod(upright_height, 0)
pair = np.vstack((single, single + [WIDTH, 0, 0]))
lateral_energy = free_energy(pair) - 2 * free_energy(single)
static_par, static_perp = molecular_response(0.0)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Number of sites", SITES)
show("Site spacing", SPACING, "nm")
show("End-site distance L", LENGTH, "nm")
show("Site polarisability", SITE_POL, "nm^3")
show("Site oscillator energy", SITE_ENERGY, "eV")
show("Surface oscillator energy", SURFACE_ENERGY, "eV")
show("Static reflection factor", REFLECTION)
show("Fixed contact distance d", CONTACT, "nm")
show("Wall strength", WALL_STRENGTH, "eV")
show("Wall decay length", WALL_DECAY, "nm")
show("Static axial polarisability", static_par, "nm^3")
show("Static transverse polarisability", static_perp, "nm^3")
show("J_par", j_par, "eV nm^3")
show("J_perp", j_perp, "eV nm^3")
show("Distant upright/flat gain R", gain)
show("Distant ratio without site coupling", uncoupled_far, digits=6)
show("Upright centre height at contact", upright_height, "nm")
show("Upright attraction at that height", upright, "eV")
show("Flat attraction at same centre height", flat_high, "eV")
show("Flat attraction at contact", flat, "eV")
show("Orientation factor, equal centre height", upright / flat_high)
show("Fraction of flat attraction kept when raised", flat_high / flat)
show("Upright/flat ratio at contact", upright / flat)
show("Contact ratio without site coupling", uncoupled_contact)
show("Full crossover contact distance", crossover, "nm")
show("Point-rule crossover distance", point_crossover, "nm")
show("Uniform-rod threshold L/d at this R", uniform_threshold(gain))
show("Uniform-rod threshold L/d at R=2", uniform_threshold(2.0))
for count, ratio in zip((2, 4, 8), chain_ratios):
    show(f"Contact ratio for {count} sites", ratio)
show("Relaxed upright lowest-site height", profile[0, 0], "nm")
show("Relaxed flat height", profile[-1, 0], "nm")
for index in (0, 12, 24, 36):
    show(f"Relaxed energy at tilt {np.degrees(tilts[index]):.0f} deg",
         profile[index, 1], "eV")
show("Relaxed preference for flat", preference, "eV")
show("Same preference", preference * constants.e * constants.N_A / 1000,
     "kJ/mol")
show("Higher image orders, flat", 100 * (flat / first_order(
    rod(CONTACT, FLAT)) - 1), "percent")
show("Higher image orders, upright", 100 * (upright / first_order(
    rod(upright_height, 0)) - 1), "percent")
show("Retardation parameter 2zE/(hbar c), upright",
     2 * upright_height * SITE_ENERGY / hbar_c)
show("Retardation parameter at crossover, flat",
     2 * crossover * SITE_ENERGY / hbar_c)
show("Temperature", TEMPERATURE, "K")
show("Thermal energy", thermal, "eV")
show("Thermal mean cos^2(tilt), relaxed profile", mean_cos2)
show("Model end-site charge for quadrupole", SITE_CHARGE, "e")
show("Quadrupole image energy, upright", quadrupole_energy(single), "eV")
show("Quadrupole image energy, flat",
     quadrupole_energy(rod(CONTACT, FLAT)), "eV")
show("Contact ratio if d is 0.25 nm", contact_ratio(0.25))
show("Contact ratio if d is 0.35 nm", contact_ratio(0.35))
show("Assumed molecular width and neighbour spacing", WIDTH, "nm")
show("Upright neighbour-pair dispersion", lateral_energy, "eV")
show("Upright surface energy per area", profile[0, 1] / WIDTH**2, "eV/nm^2")
show("Flat surface energy per area",
     profile[-1, 1] / (WIDTH * (WIDTH + LENGTH)), "eV/nm^2")
print("no test failed")
```

It prints:

```
Number of sites: 3
Site spacing: 0.2 nm
End-site distance L: 0.4 nm
Site polarisability: 0.0015 nm^3
Site oscillator energy: 12 eV
Surface oscillator energy: 12 eV
Static reflection factor: 0.85
Fixed contact distance d: 0.3 nm
Wall strength: 250 eV
Wall decay length: 0.03 nm
Static axial polarisability: 0.009942 nm^3
Static transverse polarisability: 0.003578 nm^3
J_par: 0.01017 eV nm^3
J_perp: 0.004818 eV nm^3
Distant upright/flat gain R: 1.217
Distant ratio without site coupling: 1.0004
Upright centre height at contact: 0.5 nm
Upright attraction at that height: -0.05586 eV
Flat attraction at same centre height: -0.02416 eV
Flat attraction at contact: -0.1101 eV
Orientation factor, equal centre height: 2.312
Fraction of flat attraction kept when raised: 0.2195
Upright/flat ratio at contact: 0.5074
Contact ratio without site coupling: 0.4304
Full crossover contact distance: 2.702 nm
Point-rule crossover distance: 2.95 nm
Uniform-rod threshold L/d at this R: 0.1419
Uniform-rod threshold L/d at R=2: 0.618
Contact ratio for 2 sites: 0.6769
Contact ratio for 4 sites: 0.4037
Contact ratio for 8 sites: 0.2182
Relaxed upright lowest-site height: 0.2876 nm
Relaxed flat height: 0.302 nm
Relaxed energy at tilt 0 deg: -0.04526 eV
Relaxed energy at tilt 30 deg: -0.04618 eV
Relaxed energy at tilt 60 deg: -0.05339 eV
Relaxed energy at tilt 90 deg: -0.07609 eV
Relaxed preference for flat: 0.03083 eV
Same preference: 2.975 kJ/mol
Higher image orders, flat: 0.6646 percent
Higher image orders, upright: 0.5851 percent
Retardation parameter 2zE/(hbar c), upright: 0.06081
Retardation parameter at crossover, flat: 0.3287
Temperature: 300 K
Thermal energy: 0.02585 eV
Thermal mean cos^2(tilt), relaxed profile: 0.2297
Model end-site charge for quadrupole: 0.1 e
Quadrupole image energy, upright: -0.0002914 eV
Quadrupole image energy, flat: -0.0007613 eV
Contact ratio if d is 0.25 nm: 0.478
Contact ratio if d is 0.35 nm: 0.5355
Assumed molecular width and neighbour spacing: 0.4 nm
Upright neighbour-pair dispersion: -0.02696 eV
Upright surface energy per area: -0.2828 eV/nm^2
Flat surface energy per area: -0.2378 eV/nm^2
no test failed
```
